# Rejection-Free Monte Carlo for Two Repelling Traps in a Gate Insulator: a program that tests the result

```python
"""Rejection-free kinetic Monte Carlo for two repelling traps between contacts.

Result under test: if all rates are renewed after every hop, the simulated
current equals that of the stationary four-state master equation, within the
statistical error sqrt(D/t) that the same master equation predicts.
Symbols: x = distance from left contact (nm), energies in eV, rates in 1/s,
V = bias (V), occupation (n1, n2) with n = 0 or 1, U = trap-trap repulsion,
S = Huang-Rhys factor of one trap, D = noise strength of the counted charge.
Left Fermi level = 0, right Fermi level = -V; electrons drift left to right.
"""
from dataclasses import dataclass, replace
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.special import expit, ive, k0

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
KB = sc.k / sc.e                                       # eV/K
STATES = list(product((0, 1), repeat=2))


@dataclass(frozen=True)
class Stack:
    d: float = 6.0
    x: tuple = (2.5, 3.2)
    lateral: float = 0.3
    eps: float = 20.0
    barrier: float = 2.0
    depth: tuple = (1.9, 1.9)
    mass: float = 0.15
    S: float = 17.0
    phonon: float = 0.07
    T: float = 398.0
    nu: float = 1e13

    @property
    def kT(self):
        return KB * self.T

    @property
    def decay(self):                                   # 1/(nm sqrt(eV))
        return 2 * np.sqrt(2 * self.mass * sc.m_e * sc.e) / sc.hbar * 1e-9

    def level(self, i, V):
        return self.barrier - self.depth[i] - V * self.x[i] / self.d


def repulsion(st, x, source):
    """Energy of an electron at x due to one at source, with plate images."""
    x = np.atleast_1d(x)[:, None]
    shift = 2 * st.d * np.arange(-400, 401)
    direct = 1 / np.sqrt(st.lateral**2 + (x - source + shift)**2)
    image = 1 / np.sqrt(st.lateral**2 + (x + source + shift)**2)
    return COULOMB / st.eps * (direct - image).sum(axis=1)


def phonon_weight(st, p, S):
    """Thermal probability weight for emitting p phonons."""
    n = 1 / np.expm1(st.phonon / st.kT)
    z = 2 * S * np.sqrt(n * (n + 1))
    return np.exp(z - S * (2*n + 1) + p * st.phonon / (2*st.kT)) * ive(np.abs(p), z)


def tunnel(st, V, xa, xb, E, source=None):
    """WKB probability from xa to xb at energies E; source = charged neighbour."""
    x = np.linspace(xa, xb, 81)
    band = st.barrier - V * x / st.d
    if source is not None:
        band = band + repulsion(st, x, source)
    height = np.clip(band[None, :] - np.atleast_1d(E)[:, None], 0, None)
    return np.exp(-st.decay * trapezoid(np.sqrt(height), x, axis=1))


def contact_rates(st, V, i, side, level, neighbour):
    """Rates (into trap, out of trap) for trap i and contact side 0=L, 1=R."""
    p = np.arange(-60, 91)
    E = level + p * st.phonon
    mu = -V * side
    ends = (0, st.x[i]) if side == 0 else (st.x[i], st.d)
    P = tunnel(st, V, *ends, E, st.x[1 - i] if neighbour else None)
    rate_in = np.sum(phonon_weight(st, p, st.S) * P * expit(-(E - mu) / st.kT))
    rate_out = np.sum(phonon_weight(st, -p, st.S) * P * expit((E - mu) / st.kT))
    return st.nu * rate_in, st.nu * rate_out


def hop_rate(st, dE):
    r = np.hypot(st.x[1] - st.x[0], st.lateral)
    P = np.exp(-st.decay * np.sqrt(np.mean(st.depth)) * r)
    return st.nu * P * phonon_weight(st, -dE / st.phonon, 2 * st.S)


def charges(st):
    """Per event: charge in external circuit, and net count at left contact.
    Event number = 4*side + 2*trap + (0 in, 1 out); 8, 9 = hops 1->2, 2->1."""
    circuit, left = np.zeros(10), np.zeros(10)
    for side, i, out in product((0, 1), repeat=3):
        k = 4*side + 2*i + out
        move = st.x[i] if side == 0 else st.x[i] - st.d
        circuit[k] = move / st.d * (1 - 2*out)
        left[k] = (1 - 2*out) * (side == 0)
    circuit[8] = (st.x[1] - st.x[0]) / st.d
    circuit[9] = -circuit[8]
    return circuit, left


# ---- master equation, built from differences of total energies ----
def transitions(st, V, repel=True, own_charge=False, spin=1):
    U = repulsion(st, st.x[0], st.x[1])[0]
    energy = {s: s[0]*st.level(0, V) + s[1]*st.level(1, V) + repel*U*s[0]*s[1]
              for s in STATES}
    result = []
    for a, s in enumerate(STATES):
        for b, t in enumerate(STATES):
            changed = [i for i in (0, 1) if s[i] != t[i]]
            if len(changed) == 1:
                i = changed[0]
                added = t[i] == 1
                level = energy[t] - energy[s] if added else energy[s] - energy[t]
                for side in (0, 1):
                    pair = contact_rates(st, V, i, side, level, repel and s[1-i])
                    rate = spin * pair[0] if added else pair[1]
                    result.append((a, b, rate, 4*side + 2*i + s[i]))
            elif len(changed) == 2 and sum(s) == 1:
                dE = energy[t] - energy[s] + own_charge * U
                result.append((a, b, hop_rate(st, dE), 8 if s[0] else 9))
    return result


def solve(trans, charge):
    """Stationary populations, mean count rate and noise strength D."""
    M, J1, J2 = np.zeros((3, 4, 4))
    for a, b, rate, k in trans:
        M[b, a] += rate
        M[a, a] -= rate
        J1[b, a] += charge[k] * rate
        J2[b, a] += charge[k]**2 * rate
    scale = np.abs(M).max()
    A = M / scale
    A[-1] = 1
    p = np.linalg.solve(A, [0, 0, 0, 1])
    mean = (J1 @ p).sum()
    rhs = (mean * p - J1 @ p) / scale
    rhs[-1] = 0
    y = np.linalg.solve(A, rhs)
    return p, mean, (J2 @ p).sum() + 2 * (J1 @ y).sum()


# ---- Monte Carlo, built from local levels seen by each trap ----
def renewed_rates(st, V, occ):
    """All possible events of the present occupation: total, cumulative, ids, next."""
    rates, ids, following = [], [], []
    for i in (0, 1):
        level = st.level(i, V)
        if occ[1 - i]:
            level += repulsion(st, st.x[i], st.x[1 - i])[0]
        new = list(occ)
        new[i] = 1 - occ[i]
        for side in (0, 1):
            rates.append(contact_rates(st, V, i, side, level, occ[1 - i])[occ[i]])
            ids.append(4*side + 2*i + occ[i])
            following.append(tuple(new))
    if occ[0] != occ[1]:
        start = 0 if occ[0] else 1
        rates.append(hop_rate(st, st.level(1-start, V) - st.level(start, V)))
        ids.append(8 + start)
        following.append((occ[1], occ[0]))
    cumulative = np.cumsum(rates).tolist()
    return cumulative[-1], cumulative, ids, following


def monte_carlo(st, V, hops, seed):
    rng = np.random.default_rng(seed)
    waits = rng.exponential(size=hops).tolist()
    picks = rng.random(hops).tolist()
    known, occ = {}, (0, 0)
    times, events, visited = [], [], []
    for wait, pick in zip(waits, picks):
        if occ not in known:
            known[occ] = renewed_rates(st, V, occ)
        total, cumulative, ids, following = known[occ]
        target, k = pick * total, 0
        while cumulative[k] < target:
            k += 1
        times.append(wait / total)
        events.append(ids[k])
        visited.append(2*occ[0] + occ[1])
        occ = following[k]
    burn = 1000
    return np.array(times[burn:]), np.array(events[burn:]), np.array(visited[burn:])


def null_event_acceptance(st, V, trials, seed):
    """Accepted fraction when every attempt uses the largest total rate."""
    table = {s: renewed_rates(st, V, s) for s in STATES}
    top = max(entry[0] for entry in table.values())
    occ, accepted = (0, 0), 0
    for u in np.random.default_rng(seed).random(trials).tolist():
        total, cumulative, ids, following = table[occ]
        target = u * top
        if target < total:
            k = 0
            while cumulative[k] < target:
                k += 1
            occ = following[k]
            accepted += 1
    return accepted / trials


st, V = Stack(), 1.5
circuit, left = charges(st)
fA = sc.e * 1e15
U = repulsion(st, st.x[0], st.x[1])[0]

# repulsion: image sum against expansion in standing waves between the plates
m = np.arange(1, 400)
q = m * np.pi / st.d
modes = COULOMB / st.eps * 4 / st.d * np.sum(
    np.sin(q*st.x[0]) * np.sin(q*st.x[1]) * k0(q*st.lateral))
assert abs(modes / U - 1) < 1e-5

# phonon weights against explicit overlaps of displaced oscillators
size = 170
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
overlap2 = expm(np.sqrt(st.S) * (lower.T - lower))**2
boltz = np.exp(-st.phonon / st.kT * np.arange(30))
boltz *= 1 - np.exp(-st.phonon / st.kT)
for p in (-3, 0, 5, 12):
    explicit = sum(boltz[n] * overlap2[n + p, n] for n in range(max(0, -p), 30))
    assert abs(explicit / phonon_weight(st, p, st.S) - 1) < 1e-6

# WKB quadrature against the closed form for a straight sloping barrier
E_test, F = -0.5, V / st.d
h0, h1 = st.barrier - E_test, st.barrier - F*st.x[1] - E_test
closed = np.exp(-st.decay * 2 / (3*F) * (h0**1.5 - h1**1.5))
assert abs(tunnel(st, V, 0, st.x[1], E_test)[0] / closed - 1) < 1e-3

# zero bias, unequal traps: Boltzmann populations and no current
uneven = replace(st, depth=(1.90, 1.82))
p_eq, I_eq, _ = solve(transitions(uneven, 0.0), left)
E_eq = np.array([0, uneven.level(1, 0), uneven.level(0, 0),
                 uneven.level(0, 0) + uneven.level(1, 0) + U])
gibbs = np.exp(-E_eq / uneven.kT)
assert np.allclose(p_eq, gibbs / gibbs.sum(), rtol=1e-6)
I_spurious = solve(transitions(uneven, 0.0, own_charge=True), left)[1]
assert abs(I_spurious) > 1e3 * abs(I_eq)

# main comparison
trans = transitions(st, V)
p, I, D = solve(trans, circuit)
_, I_left, D_left = solve(trans, left)
assert abs(I_left / I - 1) < 1e-8 and abs(D_left / D - 1) < 1e-6
dt, events, visited = monte_carlo(st, V, 1_500_000, 11)
duration = dt.sum()
I_mc = circuit[events].sum() / duration
sigma = np.sqrt(D / duration)
z = (I_mc - I) / sigma
assert abs(z) < 4
time_share = np.bincount(visited, weights=dt, minlength=4) / duration
hop_share = np.bincount(visited, minlength=4) / len(visited)
R = np.zeros(4)
for a, b, rate, k in trans:
    R[a] += rate
assert np.allclose(time_share, p, atol=0.004)
assert np.allclose(hop_share, p * R / (p @ R), atol=0.005)

# noise strength against the scatter of equal time blocks
blocks = 300
counts, _ = np.histogram(np.cumsum(dt), bins=np.linspace(0, duration, blocks + 1),
                         weights=circuit[events])
D_mc = counts.var(ddof=1) / (duration / blocks)
assert abs(D_mc / D - 1) < 4 * np.sqrt(2 / blocks)

# rates that ignore the neighbour must be told apart by the simulation
p_stale, I_stale, _ = solve(transitions(st, V, repel=False), circuit)
assert abs(I_mc - I_stale) > 10 * sigma
I_own = solve(transitions(st, V, own_charge=True), circuit)[1]

# cost of a scheme with rejection
accept = null_event_acceptance(st, V, 400_000, 5)
accept_exact = p @ R / R.max()
assert abs(accept / accept_exact - 1) < 0.06

print(f"thickness {st.d} nm, traps at {st.x} nm, lateral offset {st.lateral} nm")
print(f"permittivity {st.eps}, barrier {st.barrier} eV, trap depth {st.depth[0]} eV")
print(f"tunnel mass {st.mass} m_e, phonon {st.phonon} eV, Huang-Rhys factor {st.S}")
print(f"T {st.T} K, kT {st.kT:.5f} eV, attempt frequency {st.nu:.1e} 1/s")
print(f"bias {V} V, field {V/st.d*10:.2f} MV/cm")
print(f"repulsion U: images {U:.5f} eV, modes {modes:.5f} eV")
print(f"repulsion without plates {COULOMB/st.eps/np.hypot(st.x[1]-st.x[0], st.lateral):.5f} eV")
print(f"levels at bias: trap 1 {st.level(0,V):.4f} eV, trap 2 {st.level(1,V):.4f} eV")
for i, side, name in ((0, 0, "L-trap1"), (1, 0, "L-trap2"), (0, 1, "R-trap1"), (1, 1, "R-trap2")):
    e = contact_rates(st, V, i, side, st.level(i, V), 0)
    o = contact_rates(st, V, i, side, st.level(i, V) + U, 1)
    print(f"{name} in/out: neighbour empty {e[0]:.3e}/{e[1]:.3e}, full {o[0]:.3e}/{o[1]:.3e} 1/s")
step = st.level(1, V) - st.level(0, V)
k12, k21 = hop_rate(st, step), hop_rate(st, -step)
print(f"hop 1->2 {k12:.3e} 1/s, hop 2->1 {k21:.3e} 1/s")
for a, s in enumerate(STATES):
    print(f"state {s}: exact {p[a]:.5f}, MC time {time_share[a]:.5f}, "
          f"MC hops {hop_share[a]:.5f}, total rate {R[a]:.3e} 1/s")
print(f"exact current {I:.5e} electrons/s = {I*fA:.4f} fA")
print(f"MC current {I_mc*fA:.4f} fA, predicted error {sigma*fA:.4f} fA, deviation {z:.2f} sigma")
print(f"MC hops used {len(dt)}, simulated time {duration:.3f} s")
print(f"noise D/current: exact {D/I:.4f}, MC blocks {D_mc/I_mc:.4f}")
print(f"share of current hopping 1->2: {(p[2]*k12 - p[1]*k21)/I:.4f}")
print(f"neighbour ignored: current {I_stale*fA:.4f} fA, double occupation {p_stale[3]:.5f}")
print(f"U wrongly added to trap-trap hop: current {I_own*fA:.4f} fA")
print(f"zero bias, depths {uneven.depth} eV: correct {I_eq*fA:.1e} fA, "
      f"U in hop {I_spurious*fA:.3e} fA")
print(f"null-event acceptance: simulated {accept:.4f}, exact {accept_exact:.4f}")
for bias, seed in ((1.2, 21), (1.8, 22)):
    _, I_b, D_b = solve(transitions(st, bias), circuit)
    dt_b, ev_b, _ = monte_carlo(st, bias, 400_000, seed)
    I_b_mc = circuit[ev_b].sum() / dt_b.sum()
    error = np.sqrt(D_b / dt_b.sum())
    assert abs(I_b_mc - I_b) < 4 * error
    print(f"bias {bias} V: exact {I_b*fA:.4f} fA, MC {I_b_mc*fA:.4f} +- {error*fA:.4f} fA")

# sizes of neglected or uncertain effects for the same example
E = np.linspace(-3, 2.2, 1500)
supply = np.logaddexp(0, -E/st.kT) - np.logaddexp(0, -(E + V)/st.kT)
integral = trapezoid(tunnel(st, V, 0, st.d, E) * supply, E) * sc.e
J = sc.e * sc.m_e * st.kT * sc.e / (2*np.pi**2 * sc.hbar**3) * integral * 1e-4
print(f"direct tunnelling with free-electron mass in supply factor {J:.3e} A/cm2, equals trap current at {J/(I*sc.e):.3e} pairs/cm2")
rough_breakdown = 4.5
print(f"field / rough breakdown field of {rough_breakdown} MV/cm: {V/st.d*10/rough_breakdown:.2f}")
print(f"current with spin factor 2 on capture: {solve(transitions(st, V, spin=2), circuit)[1]*fA:.4f} fA")
for label, other in (("tunnel mass 0.20 m_e", replace(st, mass=0.20)),
                     ("T 300 K", replace(st, T=300.0)),
                     ("Huang-Rhys factor 14", replace(st, S=14.0))):
    print(f"current with {label}: {solve(transitions(other, V), circuit)[1]*fA:.4e} fA")
P_hop = k12 / (st.nu * phonon_weight(st, -step/st.phonon, 2*st.S))
coupling = np.sqrt(st.nu * P_hop * sc.hbar/sc.e * st.phonon / (2*np.pi))
print(f"trap-trap coupling implied by assumed attempt frequency {coupling*1e3:.3f} meV, relaxation energy per trap {st.S*st.phonon:.3f} eV")
radius = 0.3
print(f"on-site Coulomb repulsion at radius {radius} nm, static screening: {COULOMB/st.eps/radius:.3f} eV")
print(f"on-site cost (repulsion minus extra lattice relaxation) needed to lift second electron above left Fermi level: "
      f"trap 1 {-st.level(0,V):.3f} eV, trap 2 {-st.level(1,V):.3f} eV")
print("no test failed")
```

Output:

```
thickness 6.0 nm, traps at (2.5, 3.2) nm, lateral offset 0.3 nm
permittivity 20.0, barrier 2.0 eV, trap depth 1.9 eV
tunnel mass 0.15 m_e, phonon 0.07 eV, Huang-Rhys factor 17.0
T 398.0 K, kT 0.03430 eV, attempt frequency 1.0e+13 1/s
bias 1.5 V, field 2.50 MV/cm
repulsion U: images 0.07792 eV, modes 0.07792 eV
repulsion without plates 0.09454 eV
levels at bias: trap 1 -0.5250 eV, trap 2 -0.7000 eV
L-trap1 in/out: neighbour empty 4.024e+05/9.051e-02, full 1.962e+05/4.278e-01 1/s
L-trap2 in/out: neighbour empty 5.128e+04/7.015e-05, full 2.163e+04/2.869e-04 1/s
R-trap1 in/out: neighbour empty 1.553e-09/3.447e+03, full 1.803e-10/3.880e+03 1/s
R-trap2 in/out: neighbour empty 6.936e-06/9.361e+04, full 1.071e-06/1.402e+05 1/s
hop 1->2 1.533e+04 1/s, hop 2->1 9.326e+01 1/s
state (0, 0): exact 0.01517, MC time 0.01522, MC hops 0.09019, total rate 4.537e+05 1/s
state (0, 1): exact 0.04541, MC time 0.04552, MC hops 0.17249, total rate 2.899e+05 1/s
state (1, 0): exact 0.76303, MC time 0.76274, MC hops 0.40426, total rate 4.041e+04 1/s
state (1, 1): exact 0.17640, MC time 0.17652, MC hops 0.33306, total rate 1.441e+05 1/s
exact current 3.22913e+04 electrons/s = 5.1736 fA
MC current 5.1755 fA, predicted error 0.0054 fA, deviation 0.35 sigma
MC hops used 1499000, simulated time 19.640 s
noise D/current: exact 0.6882, MC blocks 0.7764
share of current hopping 1->2: 0.3622
neighbour ignored: current 6.7585 fA, double occupation 0.39344
U wrongly added to trap-trap hop: current 4.1788 fA
zero bias, depths (1.9, 1.82) eV: correct -1.4e-18 fA, U in hop -3.911e-05 fA
null-event acceptance: simulated 0.1679, exact 0.1682
bias 1.2 V: exact 2.0666 fA, MC 2.0624 +- 0.0044 fA
bias 1.8 V: exact 12.3884 fA, MC 12.4339 +- 0.0228 fA
direct tunnelling with free-electron mass in supply factor 7.787e-04 A/cm2, equals trap current at 1.505e+11 pairs/cm2
field / rough breakdown field of 4.5 MV/cm: 0.56
current with spin factor 2 on capture: 7.1451 fA
current with tunnel mass 0.20 m_e: 8.2725e-01 fA
current with T 300 K: 2.7248e+00 fA
current with Huang-Rhys factor 14: 2.7327e+01 fA
trap-trap coupling implied by assumed attempt frequency 1.067 meV, relaxation energy per trap 1.190 eV
on-site Coulomb repulsion at radius 0.3 nm, static screening: 0.240 eV
on-site cost (repulsion minus extra lattice relaxation) needed to lift second electron above left Fermi level: trap 1 0.525 eV, trap 2 0.700 eV
no test failed
```
